# Voxel size in two-photon direct laser writing: the Rayleigh length at high aperture

**Task.** Find the diameter and length of one voxel written in an acrylate resist by pulses of wavelength 780 nm and duration 100 fs, focused at a numerical aperture of 1.4.

## 1. Shared premises

**Conventions**

- $\lambda$ is the vacuum wavelength, $n$ the index of the resist, $k = 2\pi n/\lambda$ the wavenumber in it.
- The path from lens to focus is index-matched. Resist index, assumed: $n$ = 1.5.
- The cone half-angle $\alpha$ obeys $\sin\alpha = \mathrm{NA}/n$. Write $c=\cos\theta$ for a plane wave at angle $\theta$ to the axis, and $c_0=\cos\alpha$.
- $N$ is the photon flux density during a pulse, $N_0$ its value at the focus.
- The voxel is the region where the radical density $\rho$ reaches $\rho_{th}$. Its diameter is read in the focal plane, its length on the axis.

**Dose.** Each consumed initiator gives one radical. Pulses are rectangular; radicals neither move nor vanish during the exposure. With initial initiator density $\rho_0$ and effective cross-section $\sigma_2$,

$$\frac{d\rho}{dt}=(\rho_0-\rho)\,\sigma_2N^2 .$$

After $p$ pulses of duration $\tau$, starting from $\rho=0$,

$$\ln\frac{\rho_0}{\rho_0-\rho}=\sigma_2N^2p\tau .$$

Divide the dose at the focus by the dose needed for threshold:

$$X=\frac{\sigma_2N_0^2\,p\tau}{\ln[\rho_0/(\rho_0-\rho_{th})]} .$$

The voxel edge is where $X\,(N/N_0)^2=1$. A voxel of finite size needs $X>1$.

**Focus model.** Fit the focus by

$$N(r,0)=N_0e^{-2r^2/w_0^2},\qquad N(0,z)=\frac{N_0}{1+z^2/z_R^2},$$

with $w_0$ and $z_R$ chosen to reproduce the curvature of the peak. Inserting each profile into the edge condition gives

$$d=w_0\sqrt{\ln X},\qquad \ell=2z_R\sqrt{\sqrt X-1}.$$

**Waist.** Treat the light as a monochromatic scalar field $U$ with $N\propto|U|^2$. The lens sends plane waves of equal amplitude per unit solid angle, in phase at the focus, from every direction inside the cone. Solid angle is proportional to $dc$, so averages $\langle\cdot\rangle$ are uniform in $c$ from $c_0$ to 1. In the focal plane

$$\frac{U(r,0)}{U(0,0)}=\langle J_0(kr\sin\theta)\rangle,\qquad \frac{N}{N_0}=1-\tfrac12k^2r^2\langle\sin^2\theta\rangle+\dots$$

The Gaussian begins as $1-2r^2/w_0^2$. Hence

$$w_0=\frac{2}{k\sqrt{\langle\sin^2\theta\rangle}},\qquad \langle\sin^2\theta\rangle=\frac{(1-c_0)(2+c_0)}{3}.$$

**Numbers.**

- Cone: $\alpha$ = 69.0°, $c_0$ = 0.359.
- Waist: $w_0$ = 233 nm.
- Assumed exposure: $\sigma_2$ = 10⁻⁵⁴ cm⁴ s, $N_0$ = 3 × 10³⁰ cm⁻² s⁻¹, $p$ = 8 × 10⁴ pulses, $\rho_{th}/\rho_0$ = 0.05.
- Dose ratio: $X$ = 1.40.
- Diameter: $d$ = 136 nm.

These are results of the model with its assumed parameters.

## 2. The attempt (WRONG: do not use)

The waist is known, so take the Rayleigh length of a Gaussian beam:

$$z_R^{\text{wrong}}=\frac{\pi w_0^2}{\lambda}.\qquad\textbf{(wrong)}$$

This gives 219 nm. Insert it into the length formula:

$$\ell^{\text{wrong}}=2z_R^{\text{wrong}}\sqrt{\sqrt X-1}.$$

**Wrong answer:** a voxel 188 nm long and 136 nm across, with an aspect ratio $\ell/d$ of 1.39.

## 3. The symptom

The axial peak is sharper than the cone permits.

For any in-phase pupil with non-negative weights,

$$\frac{U(0,z)}{U(0,0)}=\langle e^{ikzc}\rangle .$$

Expand the squared modulus:

$$\frac{N(0,z)}{N_0}=1-k^2z^2\left(\langle c^2\rangle-\langle c\rangle^2\right)+\dots$$

Compare with $1-z^2/z_R^2$:

$$\frac{1}{kz_R}=\operatorname{Std}(c).$$

The depth of focus is therefore set by the spread of axial wavenumbers.

That spread has a ceiling. Let $m=(1+c_0)/2$ be the midpoint of the allowed interval.

- The variance is at most $\langle(c-m)^2\rangle$, because the mean minimises the mean square distance.
- Every $c$ in the cone lies within $(1-c_0)/2$ of $m$.

So $\operatorname{Std}(c)\le(1-c_0)/2$, and

$$z_R\ge\frac{2}{k(1-c_0)} .$$

In the setting this floor is 258 nm. The attempt has 219 nm, below the floor. It demands a spread of 0.378, while the cone allows at most 0.320. No redistribution of non-negative weights inside this cone can supply such a focus.

## 4. The faulty line

The faulty line is $z_R=\pi w_0^2/\lambda$. It carries two faults.

**Fault 1: the index is missing.** The phase along the axis advances with $k=2\pi n/\lambda$. At a fixed waist the faulty line returns the same $z_R$ for every medium.

**Fault 2: the relation belongs to another pupil.** Derive it to see its premises. A paraxial Gaussian beam has the angular amplitude $\exp(-k^2w_0^2\theta^2/4)$. Set $t=\theta^2/2\approx1-c$ and $a=k^2w_0^2/2$. The weight per $dt$ is $ae^{-at}$, with $t$ running from 0 to infinity. Up to a phase factor, the axial field is

$$\int_0^\infty ae^{-at}e^{-ikzt}\,dt=\frac{a}{a+ikz}.$$

Its squared modulus is $1/(1+k^2z^2/a^2)$, so

$$z_R^{\text{Gauss}}=\frac ak=\frac{kw_0^2}{2}=\frac{\pi n w_0^2}{\lambda}.$$

Two premises entered:

- Small angles, so that $1-c$ may be replaced by $\theta^2/2$. At the rim of the present cone, $1-\alpha^2/2$ is 0.276, but $\cos\alpha$ is 0.359.
- A Gaussian pupil without an edge. With the present $w_0$, a share $e^{-a\alpha^2/2}$ = 0.0565 of its amplitude weight would lie at $t>\alpha^2/2$, beyond the cone.

Restoring $n$ therefore removes the first fault and leaves the second. The result, 328 nm, passes the floor test of Section 3. Passing that test is necessary, not sufficient.

## 5. The mended derivation

Use the same pupil for the axis as for the waist.

**Step 1: the spread.** For $c$ uniform between $c_0$ and 1,

$$\langle c\rangle=\frac{1+c_0}{2},\qquad \langle c^2\rangle=\frac{1+c_0+c_0^2}{3},$$

$$\operatorname{Std}(c)=\frac{1-c_0}{\sqrt{12}}.$$

**Step 2: the fitted Rayleigh length.** From $1/(kz_R)=\operatorname{Std}(c)$,

$$\boxed{z_R=\frac{\sqrt{12}}{k(1-\cos\alpha)}=\frac{\sqrt3\,\lambda}{\pi n(1-\cos\alpha)}}$$

No small-angle step was taken. The result holds for the scalar, index-matched, uniformly filled cone with $\mathrm{NA}<n$.

**Step 3: the voxel.**

$$d=w_0\sqrt{\ln X},\qquad \ell=2z_R\sqrt{\sqrt X-1}.$$

**Mended answer:** $z_R$ = 447 nm and $\ell$ = 385 nm. The diameter stays at 136 nm, because the faulty line did not enter it.

**Step 4: test the fitted profile.** The axial integral can be done in full:

$$\frac{N(0,z)}{N_0}=\left(\frac{\sin u}{u}\right)^2,\qquad u=\frac{kz(1-c_0)}{2}.$$

The edge condition is then

$$X\left(\frac{\sin u}{u}\right)^4=1 .$$

Its first positive root gives a length $4u/[k(1-c_0)]$ of 365 nm. The fitted formula is longer by 5.29 percent at this dose. As $X\to1$ the two lengths agree to leading order, since the curvatures match.

In the focal plane, put the fitted radius $d/2$ into the average over $J_0$. The relative dose there is 0.994, against 1 at the true edge.

**Step 5: the aspect ratio.** The wavelength cancels from

$$\frac{z_R}{w_0}=\sqrt{\frac{2+c_0}{1-c_0}} .$$

As $X\to1$, $(\sqrt X-1)/\ln X\to1/2$. Thus

$$\frac{\ell}{d}\to\sqrt{\frac{2(2+c_0)}{1-c_0}} .$$

For larger $X$, put $s=\sqrt X$. Then

$$\frac{s-1}{\ln s}=\int_0^1s^y\,dy$$

grows with $s$, so in the fitted model $\ell/d$ grows with dose. For $0<c_0<1$ the threshold ratio exceeds 2. In the fitted model, one exposure with this pupil thus gives a voxel more than twice as long as it is wide. The attempt's ratio of 1.39 fails this second test too.

## 6. Size of the error

All three columns use the same waist and the same dose ratio.

| Quantity | Wrong line | Index restored, Gaussian relation kept | Mended |
|---|---:|---:|---:|
| $z_R$ (nm) | 219 | 328 | 447 |
| Required $\operatorname{Std}(c)$ | 0.378 | 0.252 | 0.185 |
| $\ell$ (nm) | 188 | 282 | 385 |
| $\ell/d$ | 1.39 | 2.08 | 2.83 |

The length is proportional to $z_R$, so the error factor does not depend on dose within the fitted model:

$$\frac{\ell}{\ell^{\text{wrong}}}=\frac{n(2+c_0)}{\sqrt3}=n\cdot\sqrt3\cdot\frac{2+c_0}{3}.$$

The three factors have separate origins:

- **Index:** $n$ = 1.5.
- **Uniform pupil with an edge:** $\sqrt3$ = 1.73. This factor survives as $\alpha\to0$.
- **Wide angles:** $(2+c_0)/3$ = 0.786. This factor tends to 1 as $\alpha\to0$.

Their product is 2.04. The wrong length is too short by 51.1 percent. Measured against the root of Step 4, it is too short by 48.5 percent.

**Consequence for setting the dose.** Suppose a length of 385 nm is wanted and the wrong formula is solved for the dose ratio:

$$X'=\left[1+\left(\frac{\ell}{2z_R^{\text{wrong}}}\right)^2\right]^2 .$$

This asks for $X'$ = 3.14 instead of 1.40. At fixed pulse count and duration $X\propto N_0^2$, so the flux is raised by a factor of 1.49. The mended formulas then give a voxel 786 nm long and 249 nm across. The length overshoots by the error factor found above, and the diameter, correct before, is now too large as well.

**Rule to carry away.** Compute $w_0$ and $z_R$ from the same cone, with the wavenumber of the medium. Then check that $1/(kz_R)$ does not exceed $(1-\cos\alpha)/2$.